# Why a hot wafer can repel particles born above it: a numerical check

```python
"""
Result under test: a small sphere in a rarefied gas carrying heat flux q feels
  F = (32/15) R^2 q / cbar   along q (from hot gas towards cold gas),
and drifts at V = q / (5 p (1 + pi*alpha/8)).
Above a hot wafer this opposes gravity; F/weight = Rstar/R with
  Rstar = 8 q / (5 pi rho g cbar).
R: radius, p: pressure, cbar: mean molecular speed, rho: particle density,
alpha: fraction of molecules reflected diffusely, g: gravity.
Brownian motion and showerhead flow are then added to the balance.
Kinetic tests use units in which gas mass, density, temperature and R are 1.
Material data in the example are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

pi = np.pi

# ---------- kinetic distribution from the relaxation-time equation ----------
def maxwellian(c2, temp):
    """Maxwellian at unit pressure, so density is 1/temp."""
    return np.exp(-c2 / (2 * temp)) / (temp * (2 * pi * temp) ** 1.5)

nodes, weights = np.polynomial.hermite_e.hermegauss(14)
cx, cy, cz = np.meshgrid(nodes, nodes, nodes, indexing="ij")
w3 = np.einsum("i,j,k->ijk", weights, weights, weights) / (2 * pi) ** 1.5
c2 = cx**2 + cy**2 + cz**2
step = 1e-4
slope = (maxwellian(c2, 1 + step) - maxwellian(c2, 1 - step)) / (2 * step)
relative_change = -cz * slope / maxwellian(c2, 1.0)
q_kinetic = np.sum(w3 * 0.5 * c2 * cz * relative_change)
closed_change = 0.4 * q_kinetic * cz * (c2 / 2 - 2.5)
scale = np.max(np.abs(closed_change))
assert q_kinetic < 0  # heat flows against the temperature gradient
assert np.max(np.abs(relative_change - closed_change)) < 1e-4 * scale

# ---------- force on a sphere by quadrature over its surface ----------
def legendre(a, b, number):
    x, w = np.polynomial.legendre.leggauss(number)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w

speed, w_speed = legendre(0, 12, 80)
mu, w_mu = legendre(0, 1, 14)
azimuth = 2 * pi * np.arange(12) / 12
cos_t, w_t = legendre(-1, 1, 10)
s, m_, a_, nz = np.meshgrid(speed, mu, azimuth, cos_t, indexing="ij")
volume = np.einsum("i,j,k,l->ijkl", w_speed, w_mu,
                   np.full(12, 2 * pi / 12), 2 * pi * w_t) * s**2
c_normal = -s * m_
c_tangent = s * np.sqrt(1 - m_**2) * np.cos(a_)
c_vertical = c_normal * nz - c_tangent * np.sqrt(1 - nz**2)
f_rest = np.exp(-s**2 / 2) / (2 * pi) ** 1.5
recoil = (np.sum(volume * f_rest * c_normal**2)
          / np.sum(volume * f_rest * np.abs(c_normal)))

def sphere_force(f, alpha, recoil_factor=1.0):
    """Vertical force; recoil_factor is sqrt(particle temp / gas temp)."""
    specular = 2 * c_normal * nz
    diffuse = c_vertical - recoil_factor * recoil * nz
    impact = volume * f * np.abs(c_normal)
    return np.sum(impact * ((1 - alpha) * specular + alpha * diffuse))

f_heat = f_rest * (1 + 0.4 * c_vertical * (s**2 / 2 - 2.5))  # q = 1
cbar_unit = np.sqrt(8 / pi)
drift = 1e-3
f_drift = np.exp(-(s**2 - 2 * drift * c_vertical + drift**2) / 2)
f_drift /= (2 * pi) ** 1.5
for alpha_test in (0.0, 0.5, 1.0):
    force_q = sphere_force(f_heat, alpha_test)
    force_hot = sphere_force(f_heat, alpha_test, 1.3)
    drag = sphere_force(f_drift, alpha_test) / drift
    drag_formula = 8 / 3 * np.sqrt(2 * pi) * (1 + pi * alpha_test / 8)
    assert abs(force_q / (32 / 15 / cbar_unit) - 1) < 1e-7
    assert abs(force_hot / force_q - 1) < 1e-7
    assert abs(drag / drag_formula - 1) < 1e-5
    v_formula = 1 / (5 * (1 + pi * alpha_test / 8))
    assert abs(force_q / drag / v_formula - 1) < 1e-5
force_coefficient = sphere_force(f_heat, 1.0)

# ---------- example: silicon particles in argon above a hot wafer ----------
k, g, e = const.k, const.g, const.e
mass = 39.948 * const.atomic_mass
pressure_torr = 10.0
p = pressure_torr * const.torr
T_wafer, T_inlet, gap, inlet_speed = 1000.0, 400.0, 0.020, 0.20
alpha, rho_si, kappa_si = 0.9, 2330.0, 30.0
kappa_700, exponent = 0.033, 0.7
prandtl, heat_capacity = 2 / 3, 2.5 * k / mass

def kappa(T):
    return kappa_700 * (T / 700.0) ** exponent

def viscosity(T):
    return prandtl * kappa(T) / heat_capacity

def gas_density(T):
    return p * mass / (k * T)

q = quad(kappa, T_inlet, T_wafer)[0] / gap
cbar = np.sqrt(8 * k * T_wafer / (pi * mass))
mean_path = 2 * viscosity(T_wafer) / (gas_density(T_wafer) * cbar)
reflect = 1 + pi * alpha / 8
V_thermo = q / (5 * p * reflect)

def thermo_force(R):
    return 32 / 15 * R**2 * q / cbar

def weight(R):
    return 4 * pi / 3 * R**3 * rho_si * g

def drag_coefficient(R):
    n = p / (k * T_wafer)
    return 8 / 3 * np.sqrt(2 * pi * mass * k * T_wafer) * n * R**2 * reflect

R_star = 8 * q / (5 * pi * rho_si * g * cbar)
def quadrature_balance(R):
    F = force_coefficient * R**2 * q * np.sqrt(mass / (k * T_wafer))
    return F / weight(R) - 1
R_root = brentq(quadrature_balance, 1e-7, 1e-2, xtol=1e-14)
assert abs(R_root / R_star - 1) < 1e-6
assert R_star > mean_path

# Talbot interpolation, relative to the free-molecular force
def talbot_factor(knudsen):
    Cs, Ct, Cm = 1.17, 2.18, 1.14
    ratio = kappa(T_wafer) / kappa_si
    top = 6 * Cs * knudsen * (ratio + Ct * knudsen)
    return top / ((1 + 3 * Cm * knudsen) * (1 + 2 * ratio + 2 * Ct * knudsen))
assert abs(talbot_factor(1e5) - 1) < 0.05  # empirical fit, few-percent match
R_talbot = brentq(lambda R: R - R_star * talbot_factor(mean_path / R),
                  1e-7, 1.1 * R_star)

# ---------- Brownian chance of reaching the wafer ----------
def diffusion_length(R):
    return k * T_wafer / drag_coefficient(R) / V_thermo

birth_height = 0.5e-3
ell_5 = diffusion_length(5e-9)
site = birth_height / 200
up = 0.5 * (1 + site / (2 * ell_5))
sites = 8000  # the far boundary is many diffusion lengths away
bands = np.zeros((3, sites))
bands[0, 1:], bands[1], bands[2, :-1] = -up, 1.0, -(1 - up)
source = np.zeros(sites)
source[0] = 1 - up
walk_probability = solve_banded((1, 1), bands, source)[199]
hit_5 = np.exp(-birth_height / ell_5)
assert abs(walk_probability / hit_5 - 1) < 2e-3

# ---------- stagnation flow with variable gas properties ----------
def solve_flow(speed_in, T_hot):
    """Rows: mass flux, radial rate, shear, temperature, conduction."""
    reynolds = gas_density(T_inlet) * speed_in * gap / viscosity(T_inlet)
    peclet = reynolds * prandtl
    def equations(x, y, parameter):
        G, U, S, theta, Q = y
        transport = theta**exponent
        dU, dtheta = S / transport, Q / transport
        dS = reynolds * (U**2 / theta + G * dU) - parameter[0]
        return np.vstack((-2 * U / theta, dU, dS, dtheta, peclet * G * dtheta))
    def boundary(a, b, parameter):
        return np.array([a[0], a[1], a[3] - T_hot / T_inlet,
                         b[0] + 1, b[1], b[3] - 1])
    x = np.linspace(0, 1, 101)
    hot = T_hot / T_inlet
    guess = np.vstack((-(3 * x**2 - 2 * x**3), 3 * x * (1 - x), 3 - 6 * x,
                       hot + (1 - hot) * x, np.full_like(x, 1 - hot)))
    answer = solve_bvp(equations, boundary, x, guess, p=[6.0],
                       tol=1e-7, max_nodes=20000)
    assert answer.success
    return answer, reynolds, peclet

x_test = np.linspace(0, 1, 41)
creeping = solve_flow(1e-7, T_inlet)[0].sol(x_test)
assert np.max(np.abs(creeping[0] + 3 * x_test**2 - 2 * x_test**3)) < 1e-5
still = solve_flow(1e-7, T_wafer)[0].sol(x_test)
flux_scale = kappa(T_inlet) * T_inlet / gap
assert np.max(np.abs(-flux_scale * still[4] / q - 1)) < 1e-5

flow, reynolds, peclet = solve_flow(inlet_speed, T_wafer)
R_example = 50e-9
settling = weight(R_example) / drag_coefficient(R_example)

def gas_velocity(z):
    y = flow.sol(z / gap)
    return inlet_speed * y[0] * y[3]

def local_thermo_velocity(z):
    return -flux_scale * flow.sol(z / gap)[4] / (5 * p * reflect)

def net_velocity(z):
    # settling speed varies as sqrt(T) at fixed pressure
    local_settling = settling * np.sqrt(flow.sol(z / gap)[3] * T_inlet / T_wafer)
    return local_thermo_velocity(z) + gas_velocity(z) - local_settling

heights = np.linspace(0, gap, 1001)
signs = np.sign(net_velocity(heights))
assert signs[0] > 0 and signs[-1] < 0
assert np.count_nonzero(np.diff(signs)) == 1
z_balance = brentq(net_velocity, 0, gap)
relaxation = weight(R_example) / g / drag_coefficient(R_example)

def motion(t, state):
    z = np.clip(state[0], 0, gap)
    return [state[1], (net_velocity(z) - state[1]) / relaxation]
for start in (1e-3, 18e-3):
    path = solve_ivp(motion, (0, 3), [start, 0.0], method="Radau",
                     rtol=1e-6, atol=1e-9)
    assert path.success and abs(path.y[0, -1] - z_balance) < 1e-5

# ---------- sizes of neglected effects ----------
T_mid = 0.5 * (T_wafer + T_inlet)
nu_mid = viscosity(T_mid) / gas_density(T_mid)
rayleigh = (g * (T_wafer - T_inlet) / T_mid * gap**3 * prandtl / nu_mid**2)
radiation_force = pi * R_example**2 * const.sigma * T_wafer**4 / const.c
radiation_ratio = radiation_force / thermo_force(R_example)
growth_rate = 100e-9 / 60
atom_flux = growth_rate * rho_si / (28.085 * const.atomic_mass)
growth_flow = atom_flux * k * T_wafer / p
balancing_field = thermo_force(R_example) / e
assert rayleigh < 1708 and radiation_ratio < 0.01
assert growth_flow < 0.1 * V_thermo

# ---------- printed numbers ----------
to_eV_nm = 1e-9 / e
print(f"Pressure: {pressure_torr:.0f} Torr")
print(f"Wafer temperature: {T_wafer:.0f} K")
print(f"Showerhead temperature: {T_inlet:.0f} K")
print(f"Gap: {gap*1e3:.0f} mm")
print(f"Inlet gas speed: {inlet_speed*100:.0f} cm/s")
print(f"Diffuse fraction alpha: {alpha:.1f}")
print(f"Silicon density: {rho_si/1000:.2f} g/cm3")
print(f"Silicon conductivity (rough): {kappa_si:.0f} W/(m K)")
print(f"Argon conductivity at 700 K: {kappa_700:.3f} W/(m K)")
print(f"Conductivity temperature exponent: {exponent:.1f}")
print(f"Gas Prandtl number: {prandtl:.3f}")
print(f"Conduction heat flux: {q/1e4:.4f} W/cm2")
print(f"Mean molecular speed at wafer: {cbar:.1f} m/s")
print(f"Mean free path at wafer: {mean_path*1e6:.2f} um")
print(f"Thermophoretic drift: {V_thermo*100:.2f} cm/s")
print("R(nm) F(eV/nm) weight(eV/nm) F/weight")
for R in (1e-9, 5e-9, 50e-9, 500e-9):
    F, W = thermo_force(R), weight(R)
    print(f"{R*1e9:.0f} {F*to_eV_nm:.3e} {W*to_eV_nm:.3e} {F/W:.3e}")
print("R(nm) settling(cm/s) diffusion length(mm)")
for R in (1e-9, 5e-9, 50e-9, 500e-9):
    fall = weight(R) / drag_coefficient(R)
    print(f"{R*1e9:.0f} {fall*100:.3e} {diffusion_length(R)*1e3:.3e}")
print(f"Force on 50 nm radius: {thermo_force(R_example)*1e-10/e:.3e} eV/angstrom")
print(f"Free-molecular crossover radius: {R_star*1e6:.2f} um")
print(f"Talbot crossover radius: {R_talbot*1e6:.2f} um")
print(f"Talbot/free force, R=500 nm: {talbot_factor(mean_path/500e-9):.3f}")
print(f"Birth height for hit estimate: {birth_height*1e3:.1f} mm")
for R in (1e-9, 5e-9, 10e-9):
    chance = np.exp(-birth_height / diffusion_length(R))
    print(f"Wafer-hit probability, R={R*1e9:.0f} nm: {chance:.3e}")
print(f"Random-walk hit probability, R=5 nm: {walk_probability:.3e}")
print(f"Inlet Reynolds number: {reynolds:.2f}")
print(f"Inlet thermal Peclet number: {peclet:.2f}")
print(f"Drift at wafer with flow: {local_thermo_velocity(0)*100:.2f} cm/s")
print(f"Drift at showerhead with flow: {local_thermo_velocity(gap)*100:.2f} cm/s")
print(f"Gas velocity at 1 mm: {gas_velocity(1e-3)*100:.3f} cm/s")
print(f"Net particle velocity at 1 mm: {net_velocity(1e-3)*100:.2f} cm/s")
print(f"Balance height, R=50 nm: {z_balance*1e3:.2f} mm")
print(f"Velocity relaxation, R=50 nm: {relaxation*1e6:.2f} us")
print(f"Rayleigh number: {rayleigh:.2f}")
print(f"Radiation/thermophoretic force (R=50 nm): {radiation_ratio:.2e}")
print(f"Assumed film growth rate: {growth_rate*60*1e9:.0f} nm/min")
print(f"Growth-driven gas speed scale: {growth_flow*100:.3f} cm/s")
print(f"Balancing field, one charge, R=50 nm: {balancing_field/100:.1f} V/cm")
print("PASS")
```

It prints:

```
Pressure: 10 Torr
Wafer temperature: 1000 K
Showerhead temperature: 400 K
Gap: 20 mm
Inlet gas speed: 20 cm/s
Diffuse fraction alpha: 0.9
Silicon density: 2.33 g/cm3
Silicon conductivity (rough): 30 W/(m K)
Argon conductivity at 700 K: 0.033 W/(m K)
Conductivity temperature exponent: 0.7
Gas Prandtl number: 0.667
Conduction heat flux: 0.0983 W/cm2
Mean molecular speed at wafer: 728.0 m/s
Mean free path at wafer: 23.28 um
Thermophoretic drift: 10.90 cm/s
R(nm) F(eV/nm) weight(eV/nm) F/weight
1 1.799e-08 5.974e-13 3.011e+04
5 4.497e-07 7.467e-11 6.022e+03
50 4.497e-05 7.467e-08 6.022e+02
500 4.497e-03 7.467e-05 6.022e+01
R(nm) settling(cm/s) diffusion length(mm)
1 3.620e-04 4.791e+00
5 1.810e-03 1.916e-01
50 1.810e-02 1.916e-03
500 1.810e-01 1.916e-05
Force on 50 nm radius: 4.497e-06 eV/angstrom
Free-molecular crossover radius: 30.11 um
Talbot crossover radius: 20.46 um
Talbot/free force, R=500 nm: 1.015
Birth height for hit estimate: 0.5 mm
Wafer-hit probability, R=1 nm: 9.009e-01
Wafer-hit probability, R=5 nm: 7.360e-02
Wafer-hit probability, R=10 nm: 2.934e-05
Random-walk hit probability, R=5 nm: 7.359e-02
Inlet Reynolds number: 2.24
Inlet thermal Peclet number: 1.49
Drift at wafer with flow: 12.33 cm/s
Drift at showerhead with flow: 7.23 cm/s
Gas velocity at 1 mm: -0.224 cm/s
Net particle velocity at 1 mm: 12.08 cm/s
Balance height, R=50 nm: 8.71 mm
Velocity relaxation, R=50 nm: 18.46 us
Rayleigh number: 2.10
Radiation/thermophoretic force (R=50 nm): 2.06e-04
Assumed film growth rate: 100 nm/min
Growth-driven gas speed scale: 0.086 cm/s
Balancing field, one charge, R=50 nm: 449.7 V/cm
PASS
```
